Dear colleague,

Which way, and by how much, does the exchange-correlation energy of an electron outside a contact metal move if we (1) double its distance, (2) make the metal denser, (3) weaken the electron-electron coupling, (4) thin the metal to a film, or (5) keep exchange alone in that film? For change 3 the question concerns $w_\lambda$, the energy of interaction with the hole per unit coupling, defined below.

## The reference case

I use Hartree atomic units in formulas. Our metal is a model: spin-unpolarized jellium filling $z'<0$, with an assumed density parameter $r_s$ = 3, density $\bar n=3/(4\pi r_s^3)$ and Fermi wave number $k_F=(3\pi^2\bar n)^{1/3}$. The electron sits at height $z$ = 2 nm, and $\rho$ is the distance from it measured along the surface. Every number below belongs to this model.

Along the adiabatic connection the interaction is $\lambda/|\mathbf r-\mathbf r'|$, and a one-body potential keeps the density $n(\mathbf r)$ fixed. The hole $n_\lambda(\mathbf r,\mathbf r')$ is the change of density at $\mathbf r'$ when an electron is known to be at $\mathbf r$. I define

$$w_\lambda=\frac12\int\frac{n_\lambda(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r',\qquad \varepsilon_{xc}=\int_0^1 w_\lambda\,d\lambda,$$

so that $E_{xc}=\int n\,\varepsilon_{xc}\,d^3r$.

For $\lambda>0$ I ask you to grant two premises. First, the hole is the static linear response of the metal to a point charge held at $z$. Second, this response has the Thomas-Fermi form $n_\lambda=-gU$ inside a sharp boundary, where $U$ is the total change in an electron's potential energy and $g=k_F/\pi^2$ is the density of states. With $k^2=4\pi g$, the screening length is $1/k$ = 0.0586 nm and $kz$ = 34.1.

## The hole and its energy

A Fourier transform along the surface, with wave number $q$, turns the Coulomb kernel into $(2\pi/q)e^{-q|z-z'|}$. Inside the metal Poisson's equation reads $\nabla^2U=\lambda k^2U$. With $Q=\sqrt{q^2+\lambda k^2}$, the solution is

$$U=\frac{2\pi\lambda}{q}e^{-qz}\times\begin{cases}e^{qz'}-Re^{-qz'},&0<z'<z,\\(1-R)\,e^{Qz'},&z'<0.\end{cases}$$

Continuity of the slope requires $q(1+R)=Q(1-R)$, so

$$R=\frac{Q-q}{Q+q},\qquad n_\lambda(q,z')=-(Q-q)\,e^{Qz'-qz}.$$

Integrated over depth, the hole is $-(1-q/Q)e^{-qz}$. Its value at $q=0$ is its total charge, $-1$ for every $\lambda>0$. The exponential restricts $q$ to order $1/z$. For $\sqrt\lambda\,kz\gg1$ the hole therefore becomes a surface sheet with transform $-e^{-qz}$, that is

$$\sigma(\rho)=-\frac{z}{2\pi(\rho^2+z^2)^{3/2}}.$$

This screening charge contains neither $\lambda$ nor $r_s$, and half of it lies within $\rho=\sqrt3\,z$. Its potential at the electron is $-1/(2z)$, that of an image at distance $2z$, so $\varepsilon_{xc}\to-1/(4z)$.

At finite distance, integrating $n_\lambda(q,z')$ against the kernel gives

$$w_\lambda=-\frac12\int_0^\infty R\,e^{-2qz}\,dq.\tag{1}$$

Now $1-R=2q/(Q+q)$ is bounded by $2q/(\sqrt\lambda\,k)$ and approaches that value at small $q$. Because $\int_0^1\lambda^{-1/2}d\lambda=2$ is finite, we may average the expansion over $\lambda$:

$$w_\lambda\simeq-\frac1{4z}+\frac1{4\sqrt\lambda\,kz^2},\qquad \varepsilon_{xc}\simeq-\frac1{4z}+\frac1{2kz^2}.\tag{2}$$

## Predictions by reasoning

A positive change $\Delta$ means weaker binding.

**1. Double the distance.** The hole keeps its charge, but its radius and its distance from the electron both double. The binding should halve: $\Delta\approx+1/(8z)$.

**2. Make the metal denser,** with an assumed $r_s$ = 2. The sheet $\sigma$ is unchanged, so the leading term stays. Since $k\propto r_s^{-1/2}$ rises to a new value $k'$, the hole lies closer to the surface and binds more strongly. Equation (2) gives $\Delta\approx(1/k'-1/k)/(2z^2)$.

**3. Lower the coupling** from $\lambda=1$ to $\lambda=1/4$. The electron's field and the opposing field of the screening charge shrink by the same factor, so the same charge is needed to cancel the field inside. The screening length doubles, however, and the hole sinks deeper. Thus $w_\lambda$ should rise by $\Delta\approx+1/(4kz^2)$.

**4. Thin the metal** to an assumed thickness $d$ = 0.4 nm, keeping $g$ and both premises. Removing metal removes screening, so the energy should rise. The back face is felt through the round-trip attenuation $e^{-2\sqrt\lambda\,kd}$, whose average over $\lambda$ is below $1/(2k^2d^2)$. Multiplying by $1/(4z)$, I expect $0<\Delta<1/(8zk^2d^2)$.

**5. Keep exchange alone in the film.** At $\lambda=0$ the hole is $-\gamma^2/[2n(\mathbf r)]$, where $\gamma(\mathbf r,\mathbf r')$ is the spin-summed Kohn-Sham density matrix. The orbitals are plane waves times bound subband functions. Far outside, the highest occupied subband dominates because it decays most slowly. If its normalized function is $\xi$ and its Fermi radius is $p$, then $\gamma\to\xi(z)\xi(z')\,pJ_1(p\rho)/(\pi\rho)$, with $J_1$ the Bessel function, and $n\to\xi(z)^2p^2/(2\pi)$. Hence

$$n_0\to-\xi(z')^2\,\frac{J_1(p\rho)^2}{\pi\rho^2}.\tag{3}$$

This hole also has charge $-1$, but it does not spread as the electron recedes. From far away it acts as a point charge at distance $z$, so $\varepsilon_x=w_0\to-1/(2z)$. The binding should double: $\Delta\approx-1/(4z)$.

## The calculation

Change 3 follows directly from Eq. (1). For changes 1 and 2, I replace $R$ there by its average. With $d\lambda=2Q\,dQ/k^2$ and $Q_1=\sqrt{q^2+k^2}$,

$$\int_0^1R\,d\lambda=1-\frac{4q(Q_1-q)}{k^2}+\frac{4q^2}{k^2}\ln\frac{Q_1+q}{2q}.$$

For change 4, the solution in the film is $U\propto Q\cosh Q(z'+d)+q\sinh Q(z'+d)$, which joins $e^{qz'}$ below it. Matching at the upper face replaces $R$ by

$$R_d=R\,\frac{1-e^{-2Qd}}{1-R^2e^{-2Qd}},$$

which I expand in powers of $e^{-2Qd}$ and integrate term by term over $q$ and $\lambda$. The difference $R-R_d$ lies between zero and $e^{-2Qd}\le e^{-2\sqrt\lambda\,kd}$, which proves the predicted bound. Moreover, $0\le R_d\le1$ and $R_d\to1$ as $q\to0$ for every $\lambda>0$, so the film retains the limit $-1/(4z)$.

For change 5, I assume a square well in the limit of high walls, so that $\xi^2=(2/d)\sin^2(\pi z'/d)$. Placing $\bar nd$ electrons per unit area in this subband gives $p=\sqrt{2\pi\bar nd}$ = 12.2 nm$^{-1}$. The second subband is empty because $p^2<3\pi^2/d^2$, so Eq. (3) holds at any height. The transform of its lateral factor is the fractional overlap of two Fermi discs displaced by $q$,

$$F=\frac2\pi\left(\arccos x-x\sqrt{1-x^2}\right),\qquad x=\frac q{2p}\le1.$$

Its depth factor gives

$$S=\int_{-d}^0\xi^2e^{qz'}dz'=\frac{4\pi^2(1-e^{-qd})}{qd\,(q^2d^2+4\pi^2)}.$$

Therefore

$$\varepsilon_x=-\frac12\int_0^{2p}FS\,e^{-qz}\,dq\simeq-\frac1{2z}+\frac{d/2+2/(\pi p)}{2z^2},$$

where the last form holds at large $z$. The table uses the full integrals, with all energies in meV.

| Change | Quantity | Before | After | Predicted $\Delta$ | Calculated $\Delta$ |
|---|---|---|---|---|---|
| 1. Distance doubled | $\varepsilon_{xc}$ | -170.6 | -87.5 | +90.0 | +83.0 |
| 2. Denser metal | $\varepsilon_{xc}$ | -170.6 | -172.2 | -1.9 | -1.6 |
| 3. Weaker coupling | $w_\lambda$ | -174.9 | -170.0 | +5.3 | +4.8 |
| 4. Film | $\varepsilon_{xc}$ | -170.6 | -170.1 | between 0 and +1.9 | +0.5 |
| 5. Exchange alone | $\varepsilon_{xc}$, then $\varepsilon_x$ | -170.1 | -319.9 | -180.0 | -149.8 |

All five signs come out as predicted. The film obeys its bound, and the other four estimates exceed the calculated magnitudes by less than a quarter. Changes 2 and 4 leave the leading term of $\varepsilon_{xc}$ intact, and change 3 that of $w_\lambda$; each moves its quantity by less than a twentieth. Changes 1 and 5 alter the leading term itself.

If you move the electron out to 200 nm, $-z\varepsilon_{xc}$ of the thick metal reaches 0.2499, while $-z\varepsilon_x$ of the film reaches 0.4994. In the film, $zw_\lambda$ tends to $-1/4$ at every $\lambda>0$ but to $-1/2$ at $\lambda=0$. Its correlation energy per electron, $\varepsilon_c=\varepsilon_{xc}-\varepsilon_x$, is therefore positive far outside: it is 150 meV at our reference height and tends to $+1/(4z)$, because correlation replaces a hole of fixed size by one that spreads as the electron recedes.